# Test-Particle Monte Carlo for Transmission Through an Open Diffuse Cylinder: test program

```python
"""
Free-molecular transmission through an open cylinder with diffuse walls.
Result under test: for length = diameter, a test-particle Monte Carlo agrees
with the Clausing integral equation, whose transmission W rounds to 0.514.
Symbols: R radius (1 in the algorithm), L length, W transmission probability,
F(z) probability that a particle emitted by the wall passes a plane at axial
distance z on its next flight, K = -dF/dz ring-to-ring landing density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import beta, norm


def wall_to_disk(z):
    return (z * z + 2) / (2 * np.sqrt(z * z + 4)) - z / 2


def ring_kernel(z):
    return 0.5 * (1 - z * (z * z + 6) / (z * z + 4) ** 1.5)


def direct_passage(h):
    return 1 + h * h / 2 * (1 - np.sqrt(1 + 4 / h**2))


def clausing(length, nodes=200, loss=0.0):
    """Transmission from the integral equation; loss = loss per wall hit."""
    g, q = np.polynomial.legendre.leggauss(nodes)
    x, q = length * (g + 1) / 2, length * q / 2
    kernel = ring_kernel(np.abs(x[:, None] - x[None, :])) * q[None, :]
    ahead, behind = wall_to_disk(length - x), wall_to_disk(x)
    # The exact kernel integral replaces its quadrature on the diagonal.
    correction = (1 - ahead - behind) - kernel.sum(axis=1)
    matrix = np.eye(nodes) - (1 - loss) * (kernel + np.diag(correction))
    onward = np.linalg.solve(matrix, ahead)
    return direct_passage(length) + (1 - loss) * np.sum(q * 2 * behind * onward)


def trace(count, length, rng, inlet_power=2, wall_power=2,
          specular=0.0, wall_loss=0.0, floor_loss=1.0):
    """Follow particles; cos(theta) = xi**(1/power), power 2 = cosine law.
    Returns passed (or consumed by the floor), wall hits, path length."""
    passed = np.zeros(count, dtype=bool)
    hits = np.zeros(count, dtype=np.int64)
    path = np.zeros(count)
    ids = np.arange(count)
    x, y, z = np.sqrt(rng.random(count)), np.zeros(count), np.zeros(count)
    w = (1 - rng.random(count)) ** (1 / inlet_power)
    s = np.sqrt(1 - w * w)
    phi = 2 * np.pi * rng.random(count)
    u, v = s * np.cos(phi), s * np.sin(phi)
    while ids.size:
        a = np.maximum(u * u + v * v, 1e-30)
        b = x * u + y * v
        c = x * x + y * y - 1
        t_wall = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
        with np.errstate(divide="ignore", invalid="ignore"):
            t_end = np.where(w > 0, (length - z) / w, -z / w)
        t_end = np.where(w == 0, np.inf, t_end)
        at_end = t_end <= t_wall
        t = np.minimum(t_end, t_wall)
        path[ids] += t
        x, y, z = x + u * t, y + v * t, z + w * t
        at_wall = ~at_end
        hits[ids[at_wall]] += 1
        at_exit = at_end & (w > 0)
        rebound = np.zeros(ids.size, dtype=bool)
        if floor_loss < 1:
            rebound = at_exit & (rng.random(ids.size) >= floor_loss)
        passed[ids[at_exit & ~rebound]] = True
        survive = at_wall
        if wall_loss > 0:
            survive = at_wall & (rng.random(ids.size) >= wall_loss)
        keep = survive | rebound
        ids, x, y, z = ids[keep], x[keep], y[keep], z[keep]
        u, v, w, floor = u[keep], v[keep], w[keep], rebound[keep]
        if not ids.size:
            break
        radius = np.where(floor, 1.0, np.hypot(x, y))
        x, y = x / radius, y / radius
        z = np.where(floor, length, z)
        cos_t = (1 - rng.random(ids.size)) ** (1 / wall_power)
        sin_t = np.sqrt(1 - cos_t**2)
        phi = 2 * np.pi * rng.random(ids.size)
        tangent, axial = sin_t * np.cos(phi), sin_t * np.sin(phi)
        new_u = np.where(floor, tangent, -cos_t * x - tangent * y)
        new_v = np.where(floor, axial, -cos_t * y + tangent * x)
        new_w = np.where(floor, -cos_t, axial)
        if specular > 0:
            mirror = ~floor & (rng.random(ids.size) < specular)
            outward = u * x + v * y
            new_u = np.where(mirror, u - 2 * outward * x, new_u)
            new_v = np.where(mirror, v - 2 * outward * y, new_v)
            new_w = np.where(mirror, w, new_w)
        u, v, w = new_u, new_v, new_w
    return passed, hits, path


def wilson(successes, trials, level):
    zq = norm.ppf(0.5 + level / 2)
    p = successes / trials
    scale = 1 + zq**2 / trials
    centre = (p + zq**2 / (2 * trials)) / scale
    half = zq * np.sqrt(p * (1 - p) / trials + zq**2 / (4 * trials**2)) / scale
    return centre - half, centre + half


def binomial_error(p, trials):
    return np.sqrt(p * (1 - p) / trials)


def mean_error(sample):
    return sample.std(ddof=1) / np.sqrt(sample.size)


# Geometric factors: surface quadrature, finite difference, integration.
g, q = np.polynomial.legendre.leggauss(100)
rho, q = (g[:, None] + 1) / 2, q[:, None] / 2
angle = 2 * np.pi * np.arange(400)[None, :] / 400
height = 0.7
distance2 = 1 + rho**2 - 2 * rho * np.cos(angle) + height**2
integrand = height * (1 - rho * np.cos(angle)) * rho / (np.pi * distance2**2)
disk_quadrature = np.sum(q * integrand) * 2 * np.pi / 400
assert abs(disk_quadrature - wall_to_disk(height)) < 1e-8
step = 1e-5
slope = (wall_to_disk(height + step) - wall_to_disk(height - step)) / (2 * step)
assert abs(slope + ring_kernel(height)) < 1e-8
landed = quad(lambda s: 2 * wall_to_disk(s), 0, 2)[0]
assert abs(1 - landed - direct_passage(2.0)) < 1e-10

# Reference value and its grid convergence.
reference = clausing(2.0, 400)
grid_change = abs(reference - clausing(2.0, 200))
assert grid_change < 1e-6
assert round(reference, 3) == 0.514

# Main Monte Carlo run.
rng = np.random.default_rng(20240611)
N = 1_000_000
passed, hits, path = trace(N, 2.0, rng)
k = int(passed.sum())
estimate = k / N
sigma = binomial_error(estimate, N)
low95, high95 = wilson(k, N, 0.95)
low, high = wilson(k, N, 0.999)
assert low < reference < high
assert low < 0.514 < high
exact_low, exact_high = beta.ppf(0.0005, k, N - k + 1), beta.ppf(0.9995, k + 1, N - k)
assert abs(exact_low - low) < 3e-6 and abs(exact_high - high) < 3e-6
direct_mc = np.mean(passed & (hits == 0))
direct = direct_passage(2.0)
assert abs(direct_mc - direct) < 4 * binomial_error(direct, N)
assert abs(hits.mean() - 2) < 4 * mean_error(hits)
assert abs(path.mean() - 4) < 4 * mean_error(path)

# Coverage of nominal 95% intervals; the bound is about four deviations low.
batches = passed.reshape(200, 5000).sum(axis=1)
batch_low, batch_high = wilson(batches, 5000, 0.95)
covered = int(np.sum((batch_low < reference) & (reference < batch_high)))
assert covered >= 178

# A second aspect ratio, where the same balance laws must hold.
M = 200_000
long_pass, long_hits, long_path = trace(M, 6.0, rng)
long_reference = clausing(6.0)
assert abs(long_pass.mean() - long_reference) < 4 * binomial_error(long_reference, M)
assert abs(long_hits.mean() - 6) < 4 * mean_error(long_hits)
assert abs(long_path.mean() - 12) < 4 * mean_error(long_path)

# Wrong emission laws.
bad_inlet, bad_inlet_hits, _ = trace(M, 2.0, rng, inlet_power=1)
bad_wall, bad_wall_hits, _ = trace(M, 2.0, rng, wall_power=1)
assert abs(bad_inlet.mean() - reference) > 10 * binomial_error(reference, M)

# Neglected surface effects.
loss = 0.05
loss_reference = clausing(2.0, loss=loss)
loss_mc = trace(M, 2.0, rng, wall_loss=loss)[0].mean()
assert abs(loss_mc - loss_reference) < 4 * binomial_error(loss_reference, M)
mirror_fraction = 0.2
mirror_mc = trace(M, 2.0, rng, specular=mirror_fraction)[0].mean()
assert mirror_mc > reference + 4 * binomial_error(reference, M)
assert trace(500, 2.0, rng, specular=1.0)[0].all()
floor_results = []
for reaction in (0.5, 0.1):
    mixed = 1 / (1 / reference + 1 / reaction - 1)
    local = trace(M, 2.0, rng, floor_loss=reaction)[0].mean()
    # Remixing is an approximation: allow 1% plus sampling error.
    assert abs(local - mixed) < 0.01 * mixed + 4 * binomial_error(mixed, M)
    floor_results.append((reaction, mixed, local))

# Example: F atoms through a TiN hard-mask opening (illustrative inputs).
diameter_nm = length_nm = 30.0
temperature, f_mtorr, total_mtorr = 400.0, 1.0, 20.0
collision_diameter_nm, mass_u = 0.35, 18.998
kT = const.k * temperature
mass = mass_u * const.atomic_mass
pascal = const.torr * 1e-3
density = f_mtorr * pascal / kT
speed = np.sqrt(8 * kT / (np.pi * mass))
flux = density * speed / 4
area = np.pi * (diameter_nm * 1e-9 / 2) ** 2
entering = flux * area
residence = 2 * length_nm * 1e-9 / speed
free_path = kT / (np.sqrt(2) * np.pi * (collision_diameter_nm * 1e-9) ** 2
                  * total_mtorr * pascal)
gas_collision = 2 * length_nm * 1e-9 / free_path
assert gas_collision < 1e-3 and entering * residence < 1e-2

z95 = norm.ppf(0.975)
variance = reference * (1 - reference)
needed = z95**2 * variance / 0.001**2
resolve = z95**2 * variance / (reference - 0.514) ** 2

print(f"Reference W, L/D=1: {reference:.6f}")
print(f"Reference change, 200 to 400 nodes: {grid_change:.1e}")
print(f"Particles N: {N}; transmitted k: {k}")
print(f"Monte Carlo W: {estimate:.6f}; standard error: {sigma:.6f}")
print(f"Deviation from reference: {(estimate-reference)/sigma:.2f} std errors")
print(f"95% Wilson interval: {low95:.5f} to {high95:.5f}")
print(f"99.9% Wilson interval: {low:.5f} to {high:.5f}")
print(f"99.9% Clopper-Pearson: {exact_low:.5f} to {exact_high:.5f}")
print(f"95% intervals covering reference: {covered} of 200 (5000 each)")
print(f"N for 95% half-width 0.001: {needed:.0f}")
print(f"N where 95% half-width = rounding offset of 0.514: {resolve:.2e}")
print(f"Direct passage: formula {direct:.6f}; MC {direct_mc:.6f}")
print(f"Mean wall hits: MC {hits.mean():.4f} +- {mean_error(hits):.4f}; law 2")
print(f"Mean path/R: MC {path.mean():.4f} +- {mean_error(path):.4f}; law 4")
print(f"L/D=3: reference {long_reference:.5f}; MC {long_pass.mean():.5f}")
print(f"L/D=3 mean hits: {long_hits.mean():.3f}; path/R: {long_path.mean():.3f}")
for ratio in (0.5, 0.9, 1.1, 2, 5, 10):
    print(f"Reference W at L/D={ratio:g}: {clausing(2*ratio):.5f}")
print(f"Particles in each comparison run: {M}")
print(f"Isotropic inlet error: W {bad_inlet.mean():.5f}; hits {bad_inlet_hits.mean():.4f}")
print(f"Isotropic wall error: W {bad_wall.mean():.5f}; hits {bad_wall_hits.mean():.4f}")
print(f"Wall loss {loss:.2f}: reference W {loss_reference:.5f}; MC {loss_mc:.5f}")
print(f"Specular fraction {mirror_fraction:.1f}: MC W {mirror_mc:.5f}")
for reaction, mixed, local in floor_results:
    print(f"Floor reaction {reaction:.1f}: consumed, mixed {mixed:.5f}; MC {local:.5f}")
    print(f"  floor arrivals per entering atom (MC): {local/reaction:.4f}")
print(f"TiN mask opening: diameter {diameter_nm:.0f} nm; length {length_nm:.0f} nm")
print(f"Gas: {temperature:.0f} K; F {f_mtorr:.0f} mTorr; total {total_mtorr:.0f} mTorr")
print(f"F mass: {mass_u:.3f} u; rough collision diameter: {collision_diameter_nm:.2f} nm")
print(f"F density: {density*1e-6:.3e} cm^-3; mean speed: {speed:.1f} m/s")
print(f"Incident F flux: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"Opening area: {area*1e18:.1f} nm^2")
print(f"Entering F rate: {entering:.3e} s^-1")
print(f"Transmitted F rate: {entering*reference:.3e} s^-1")
print(f"Mean flight residence: {residence*1e12:.1f} ps")
print(f"Mean F atoms in opening: {entering*residence:.2e}")
print(f"Gas mean free path: {free_path*1e3:.2f} mm")
print(f"Knudsen number (path/diameter): {free_path/(diameter_nm*1e-9):.2e}")
print(f"Gas-collision probability per atom: {gas_collision:.1e}")
print("tests ok")
```

Running it gives:

```
Reference W, L/D=1: 0.514231
Reference change, 200 to 400 nodes: 2.5e-11
Particles N: 1000000; transmitted k: 514072
Monte Carlo W: 0.514072; standard error: 0.000500
Deviation from reference: -0.32 std errors
95% Wilson interval: 0.51309 to 0.51505
99.9% Wilson interval: 0.51243 to 0.51572
99.9% Clopper-Pearson: 0.51243 to 0.51572
95% intervals covering reference: 189 of 200 (5000 each)
N for 95% half-width 0.001: 959587
N where 95% half-width = rounding offset of 0.514: 1.81e+07
Direct passage: formula 0.171573; MC 0.171862
Mean wall hits: MC 2.0007 +- 0.0019; law 2
Mean path/R: MC 4.0028 +- 0.0031; law 4
L/D=3: reference 0.27544; MC 0.27504
L/D=3 mean hits: 5.990; path/R: 11.982
Reference W at L/D=0.5: 0.67198
Reference W at L/D=0.9: 0.53897
Reference W at L/D=1.1: 0.49185
Reference W at L/D=2: 0.35657
Reference W at L/D=5: 0.19094
Reference W at L/D=10: 0.10932
Particles in each comparison run: 200000
Isotropic inlet error: W 0.42322; hits 2.1253
Isotropic wall error: W 0.51980; hits 1.9713
Wall loss 0.05: reference W 0.47201; MC 0.47105
Specular fraction 0.2: MC W 0.58093
Floor reaction 0.5: consumed, mixed 0.33960; MC 0.33915
  floor arrivals per entering atom (MC): 0.6783
Floor reaction 0.1: consumed, mixed 0.09137; MC 0.09164
  floor arrivals per entering atom (MC): 0.9164
TiN mask opening: diameter 30 nm; length 30 nm
Gas: 400 K; F 1 mTorr; total 20 mTorr
F mass: 18.998 u; rough collision diameter: 0.35 nm
F density: 2.414e+13 cm^-3; mean speed: 667.7 m/s
Incident F flux: 4.030e+17 cm^-2 s^-1
Opening area: 706.9 nm^2
Entering F rate: 2.848e+06 s^-1
Transmitted F rate: 1.465e+06 s^-1
Mean flight residence: 89.9 ps
Mean F atoms in opening: 2.56e-04
Gas mean free path: 3.81 mm
Knudsen number (path/diameter): 1.27e+05
Gas-collision probability per atom: 1.6e-05
tests ok
```
